# Carriers from Frozen Native Defects versus Full Room-Temperature Defect Equilibrium

A model wide-gap oxide contains $10^{17}\ \mathrm{cm^{-3}}$ shallow donors and can form gallium vacancies, which are acceptors. If the vacancies equilibrate at 1200 K and are then trapped, the crystal has $4.3\times10^{16}$ free electrons per cm³ at 300 K. If they are allowed to equilibrate at 300 K as well, it has $1.1\times10^{14}$. The donors, formation energies and atomic chemical potentials are the same in both calculations, yet the results differ by a factor of about 400.

## A crystal small enough to solve by hand

Keep one native defect, the triply negative gallium vacancy, on $N=3.8\times10^{22}\ \mathrm{cm^{-3}}$ sites. Let $E_3$ be its formation energy when the Fermi level $E_F$ lies at the conduction-band edge $E_C$. Forming the vacancy takes three electrons from the Fermi level. If $E_F$ is lower by $\delta=E_C-E_F$, those electrons are less energetic and the cost rises to $E_3+3\delta$. For dilute vacancies and nondegenerate electrons,

$$c=N e^{-(E_3+3\delta)/kT},\qquad n=N_c(T)e^{-\delta/kT},$$

where $N_c\propto T^{3/2}$ is the effective conduction-band density. Define $u=e^{-\delta/kT}$. With all $N_D$ donors ionized and holes negligible, neutrality $N_D=n+3c$ becomes

$$N_D=N_c(T)\,u+3Ne^{-E_3/kT}u^3. \tag{1}$$

**Growth.** Take $E_3=-0.45$ eV. At 1200 K, $kT=0.1034$ eV, $N_c=2.97\times10^{19}\ \mathrm{cm^{-3}}$ and $e^{0.45/0.1034}\approx77.6$. In cm⁻³, equation (1) reads

$$10^{17}=2.97\times10^{19}u+8.85\times10^{24}u^3 .$$

Its root is $u=1.755\times10^{-3}$: the two terms are $5.22\times10^{16}$ and $4.78\times10^{16}$. Hence $n=5.22\times10^{16}$ and $c=1.59\times10^{16}\ \mathrm{cm^{-3}}$.

The negative $E_3$ does not make the crystal unstable. The Fermi level sits 0.66 eV below the band edge, so the actual formation energy is about $-0.45+3(0.66)=1.5$ eV.

**Cooling with vacancies trapped.** The vacancies keep their number and their charge, so $N_D-3c=5.22\times10^{16}\ \mathrm{cm^{-3}}$ electrons remain for the band and the donors. Call this the electron inventory $I$. The donors lie $E_d=0.04$ eV below the band and can hold an electron with either spin, so

$$\frac{N_D^0}{N_D^+}=2e^{-(\delta-E_d)/kT}=bn,\qquad b=\frac{2e^{E_d/kT}}{N_c}.$$

Since $N_D^0+N_D^+=N_D$, we have $N_D^0=N_Dbn/(1+bn)$. Substituting this into $n+N_D^0=I$ and multiplying by $1+bn$ gives

$$bn^2+(1+bN_D-bI)n-I=0 .$$

At 300 K, $N_c=3.72\times10^{18}\ \mathrm{cm^{-3}}$ and $b=2.53\times10^{-18}\ \mathrm{cm^3}$. The positive root is $n=4.25\times10^{16}\ \mathrm{cm^{-3}}$. About a fifth of the inventory has returned to the donors.

**Cooling with vacancies equilibrated.** Now solve (1) again at 300 K, where $kT=0.02585$ eV and $e^{0.45/kT}\approx3.63\times10^7$. The cubic term dominates:

$$u^3\simeq\frac{10^{17}}{3(3.8\times10^{22})(3.63\times10^7)}=2.42\times10^{-14},\qquad u\simeq2.89\times10^{-5}.$$

This gives $n=1.07\times10^{14}\ \mathrm{cm^{-3}}$. The vacancy density has doubled to $3.3\times10^{16}\ \mathrm{cm^{-3}}$, which is $N_D/3$, and almost every donor electron sits on a vacancy. The factor of 400 arises because compensation is a difference: doubling the vacancies removes nearly all of what was left of the donor charge.

## The general equations

Let defect $D$ have $N_D^{\rm site}$ possible sites and charge states $q$ with spin degeneracy $g_q$. Let $E_q$ be its formation energy at $E_F=0$, where $E_F$ is now measured from the valence-band edge. This energy includes the chemical potentials of the exchanged atoms. For dilute, noninteracting defects the free energy per volume is

$$F=\sum_{D,q}c_q\left[E_q+kT\left(\ln\frac{c_q}{g_qN_D^{\rm site}}-1\right)\right]+F_{\rm el}.$$

The logarithm is the entropy of placing the defects on sites and choosing their spin states. $F_{\rm el}$ describes electrons in bands and on donors, and its derivative with respect to electron number is $E_F$. Creating a defect of charge $q$ releases $q$ electrons to that system (a negative $q$ takes electrons), so neutrality is preserved. At the minimum,

$$0=E_q+kT\ln\frac{c_q}{g_qN_D^{\rm site}}+qE_F
\quad\Rightarrow\quad
c_q=N_D^{\rm site}g_qe^{-(E_q+qE_F)/kT}. \tag{2}$$

The Fermi level follows from neutrality,

$$Q(E_F)=p-n+N_D^++\sum_{D,q}qc_q=0, \tag{3}$$

with

$$n=N_cF_{1/2}\!\left(\frac{E_F-E_C}{kT}\right),\qquad N_D^+=\frac{N_D}{1+2e^{(E_F-E_C+E_d)/kT}} .$$

Here $F_{1/2}$ is the normalized Fermi integral, which tends to an exponential at low density. Holes are treated as nondegenerate.

After freezing, the sum $C_D=\sum_qc_q(T_g)$ is fixed, but electrons can still move between charge states. A Lagrange multiplier $\lambda_D$ for this sum replaces the zero on the left of (2):

$$E_q+kT\ln\frac{c_q}{g_qN_D^{\rm site}}+qE_F=\lambda_D .$$

Thus $c_q$ is proportional to $w_q=g_qe^{-(E_q+qE_F)/kT}$. The common factor is set by the total:

$$c_q=C_D\frac{w_q}{\sum_{q'}w_{q'}}. \tag{4}$$

An energy common to all charge states cancels here. Formation energies therefore set $C_D$ at growth, while only differences between charge states, the defect levels, matter afterwards.

Both neutrality problems have one root. From (2), $dc_q/dE_F=-qc_q/kT$, so

$$\frac{d}{dE_F}\sum_qqc_q=-\frac1{kT}\sum_qq^2c_q\le0 .$$

For frozen totals, let $f_q=c_q/C_D$. Differentiating (4) gives $df_q/dE_F=-(q-\langle q\rangle)f_q/kT$; the mean appears because the denominator also changes. Hence

$$\frac{d}{dE_F}\sum_qqc_q=-\frac{C_D}{kT}\left(\langle q^2\rangle-\langle q\rangle^2\right)\le0 .$$

The terms $p$, $-n$ and $N_D^+$ also fall as $E_F$ rises. Since $Q$ is positive for a low enough $E_F$ and negative for a high enough one, bisection finds the single root.

The algorithm is then:

1. At $T_g$, solve (3) with the concentrations (2).
2. Store each total $C_D$, not the individual charge-state concentrations.
3. At $T_r$, solve (3) with the occupations (4).
4. For comparison, solve (3) at $T_r$ with (2), stating which chemical potentials are held fixed.

## The oxide with all its charge states

The larger calculation has a gap of 4.8 eV and gallium-vacancy levels at 1.7, 2.2 and 2.7 eV above the valence edge. A level is the Fermi energy at which two adjacent charge states cost the same, apart from degeneracy. The energy at $E_F=0$ therefore grows by one level for each added electron.

Equilibrium with the oxide requires $2\Delta\mu_{\rm Ga}+3\Delta\mu_{\rm O}=\Delta H=-10.5$ eV. For $\Delta\mu_{\rm O}=-1.4$ eV this gives $\Delta\mu_{\rm Ga}=(-10.5+4.2)/2=-3.15$ eV. With a neutral-vacancy reference energy of 10.5 eV,

$$E_3=10.5-3.15+(1.7+2.2+2.7)-3(4.8)=-0.45\ \mathrm{eV},$$

the value used by hand. Oxygen vacancies are included, but their growth total is below $10^9\ \mathrm{cm^{-3}}$ and does not affect this case.

The full solution gives $5.20\times10^{16}$ electrons per cm³ at growth, $4.28\times10^{16}$ after freezing and $1.08\times10^{14}$ in full equilibrium. The sum of free and donor-bound electrons is $5.25\times10^{16}\ \mathrm{cm^{-3}}$ both at growth and after freezing, as it must be when the vacancies keep their charge.

In a less oxygen-rich growth with $\Delta\mu_{\rm O}=-2.0$ eV, $E_3=+0.45$ eV. The frozen vacancy density is $1.8\times10^{13}\ \mathrm{cm^{-3}}$, while full equilibrium gives $1.2\times10^{10}$. Now full equilibrium misses vacancies by a factor of about 1500, but both procedures give $n=8.3\times10^{16}\ \mathrm{cm^{-3}}$, because neither vacancy density matters beside $10^{17}$ donors. Agreement in $n$ is thus no evidence of agreement in defects.

## Where the error changes sign

Assume ionized donors, nondegenerate electrons and vacancies that are all triply negative. Eliminating $\delta$ from the first pair of equations gives

$$c=K(T)n^3,\qquad K(T)=\frac{N}{N_c(T)^3}e^{-E_3/kT},\qquad n+3K(T)n^3=N_D .$$

A larger $K$ lowers $n$ and so raises $c=(N_D-n)/3$. The two procedures give equal vacancy totals when $K(T_g)=K(T_r)$. Taking logarithms,

$$E_3^*\left(\frac1{kT_r}-\frac1{kT_g}\right)=3\ln\frac{N_c(T_g)}{N_c(T_r)}=\frac92\ln\frac{T_g}{T_r},$$

$$E_3^*=\frac92\,\frac{kT_gT_r}{T_g-T_r}\ln\frac{T_g}{T_r}. \tag{5}$$

For 1200 and 300 K this is 0.215 eV. Neither the donor density nor the site density enters. The result assumes that $E_3$ is the same at both temperatures; a vibrational term that is larger at growth lowers the crossover. Below $E_3^*$, full equilibrium overstates compensation; above it, it understates compensation. The crossover is positive because $N_c$ grows with temperature. At a given electron density, $\delta/kT=\ln(N_c/n)$ is then larger at growth, so with $E_3=0$ fewer vacancies would form there than at room temperature. A positive $E_3$, which suppresses vacancies more strongly at low temperature, restores the balance.

The full solver gives 0.2148 eV for $10^{15}\ \mathrm{cm^{-3}}$ donors and 0.197 eV for $10^{17}$. Donor recapture explains the second value. At equal vacancy totals the room-temperature density is then lower than the growth density, which adds $3\ln(n_r/n_g)$ to the right side above (5). Using the weakly compensated values $n_r=8.26\times10^{16}$ and $n_g=9.90\times10^{16}\ \mathrm{cm^{-3}}$, this term is $-0.54$. Division by $1/kT_r-1/kT_g=29.0\ \mathrm{eV^{-1}}$ shifts the crossover by $-0.019$ eV, to 0.196 eV.

## Strong compensation

When $n+N_D^0\ll N_D$, neutrality fixes $c\simeq N_D/3$. Equation (1) then gives $u^3=(N_D/3N)e^{E_3/kT}$, and equilibrium at temperature $T$ has

$$n_{\rm eq}(T)=N_c(T)\left(\frac{N_D}{3N}\right)^{1/3}e^{E_3/3kT}. \tag{6}$$

Full equilibrium uses $T_r$. Freezing preserves the growth inventory. With nearly empty donors, $N_D^0\simeq r(T)n$ where $r(T)=2N_De^{E_d/kT}/N_c(T)$, so

$$n_{\rm frozen}=n_{\rm eq}(T_g)\frac{1+r(T_g)}{1+r(T_r)} . \tag{7}$$

At $\Delta\mu_{\rm O}=-0.7$ eV, $E_3=-1.5$ eV. This value is chosen to test the limit; at 1200 K it would need an ideal-gas oxygen pressure of about $3\times10^5$ bar. Equation (6) gives $2.26\times10^{15}\ \mathrm{cm^{-3}}$ at growth. With $r(T_g)=0.010$ and $r(T_r)=0.253$, equation (7) gives $1.82\times10^{15}$; the full solver gives $1.81\times10^{15}$. Full room-temperature equilibrium gives $1.4\times10^8\ \mathrm{cm^{-3}}$ from both formula and solver. In this strongly compensated limit, (6) and (7) make the ratio of frozen to full-equilibrium density proportional to $\exp[-(E_3/3)(1/kT_r-1/kT_g)]$, so it grows exponentially as $E_3$ becomes more negative.

## Why charge states must be solved again

In the examples so far the vacancies stay triply negative. Now move the last acceptor level from 2.7 to 4.3 eV and lower the neutral reference energy by 1.6 eV, so that $E_3$ is unchanged at $\Delta\mu_{\rm O}=-1.4$ eV. At growth $E_F=4.07$ eV lies below the level, and the mean vacancy charge is $-2.05$.

On cooling, $E_F$ rises and the vacancies can take a third electron. There are $3.62\times10^{16}$ vacancies per cm³, with room for about $0.95\times3.62\times10^{16}=3.4\times10^{16}$ more electrons, but there were only $2.55\times10^{16}$ free electrons at growth. The vacancies take nearly all of them and remain partly filled, with mean charge $-2.76$. A partly filled level holds the Fermi level near it: using degeneracies 2 and 1,

$$E_F=4.3+kT_r\ln\left(2\,\frac{0.761}{0.239}\right)=4.35\ \mathrm{eV}.$$

The electron density is $9.4\times10^{10}\ \mathrm{cm^{-3}}$. Holding the growth charges fixed would give $2.1\times10^{16}$. In this variant the choice between frozen totals and frozen charges decides whether the material conducts.

## When the vacancies stop moving

Let vacancies reach a surface at distance $L$ by diffusion, with $\tau=L^2/D$ and $D=(a^2\nu/6)e^{-E_m/kT}$. The dominant temperature dependence gives $d\ln\tau/dT=-E_m/kT^2$, so $\tau$ grows by a factor of about $e$ while the crystal cools by $kT^2/E_m$. At cooling rate $R$ this takes $kT^2/(E_mR)$. Freezing occurs near the temperature $T_f$ where

$$\tau(T_f)=\frac{kT_f^2}{E_mR}.$$

For $L=1$ µm, $a=0.3$ nm, $\nu=10^{13}\ \mathrm{s^{-1}}$, $E_m=1.5$ eV and $R=1$ K/s, $\tau$ is 13 s at 1200 K and $10^{20}$ s at 300 K, while $T_f$ is about 1080 K. The relaxation left below it, $\int dT/(R\tau)$, is 0.90, of order one as a freezing criterion requires. Replacing 1200 K by $T_f$, at unchanged $\Delta\mu_{\rm O}$, lowers the frozen density from $4.3$ to $3.3\times10^{16}\ \mathrm{cm^{-3}}$. This criterion fixes $T_f$ only roughly. It omits the slab geometry and the built-in field, which speeds the transport of a triply charged vacancy by about $1+9c/n\approx5$. Integrating the diffusion equation with both gives an effective freezing temperature near 920 K and $2.1\times10^{16}\ \mathrm{cm^{-3}}$ at depth $L$. A path of 1 µm describes a thin layer; for 250 µm, $\tau$ is $8\times10^5$ s already at 1200 K. In this oxygen-rich case, slower cooling or a lower barrier moves the answer towards full equilibrium. Near the crossover (5) it need not do so at first: for $E_3=0.2$ eV the equilibrium vacancy density rises on cooling from 1200 K to about 550 K and then falls again.

"Full equilibrium" also needs a statement about the surroundings. If the oxygen pressure is held fixed instead of $\Delta\mu_{\rm O}$, an ideal-gas estimate raises $\Delta\mu_{\rm O}$ on cooling from $-1.4$ to $-0.29$ eV and from $-2.0$ to $-0.44$ eV. The full-equilibrium densities become about $5\times10^4$ and $8\times10^5\ \mathrm{cm^{-3}}$. The second crystal, for which the two procedures agreed on $n$, is now insulating in full equilibrium.

## Relation to a real oxide

The parameters are rough, round values in the regime of silicon-doped β-Ga₂O₃ grown near 1200 K. The gap, electron mass (0.28 free-electron masses) and shallow donor depth are typical in size; the defect energies and migration barrier are much less certain. Inequivalent lattice sites are merged, and interstitials and other impurities are omitted. The following changes, made one at a time in the oxygen-rich case, show what this means for the frozen density of $4.3\times10^{16}\ \mathrm{cm^{-3}}$:

- A shift of $E_3$ by $-0.3$ or $+0.3$ eV gives $1.9$ or $7.2\times10^{16}$.
- A conduction edge 0.3 eV lower at growth, with defect levels fixed to the valence edge, raises $E_3$ there by 0.9 eV and gives $8.3\times10^{16}$.
- A vibrational formation entropy of $5k$ multiplies the effective site density by $e^5\approx148$ and gives $9.8\times10^{15}$.
- Binding a vacancy to a neighbouring donor, with a point-charge energy of 1.3 eV, multiplies the growth vacancy density at a given Fermi level by about 4.3 and gives $2.9\times10^{16}$. The total itself rises much less, because the added vacancies lower the Fermi level. The pair has the summed charge of its parts, so the charge count is unchanged. This estimate ignores the depletion of free donors; including it gives $3.1\times10^{16}$.

Measured as a ratio, the entropy has the largest of these effects. If the same $5k$ applied at 300 K, (6) would lower the full-equilibrium density by $e^{5/3}\approx5.3$. Vibrational terms shrink on cooling, however. A Debye estimate (600 to 900 K) of the oxide's own thermal free energy, which the constant $\Delta H$ omits, lowers the vacancy formation free energy by 4 to 5.4 $kT$ at 1200 K but only about 1 $kT$ at 300 K. The ratio of frozen to full-equilibrium density is then 120 to 160 and the crossover is 0.05 to 0.08 eV. The gap between the two procedures is smaller but remains large. At a device temperature of 423 K the donors release electrons and the frozen density rises to $4.8\times10^{16}\ \mathrm{cm^{-3}}$. The donor density is well below the estimated Mott density of $2.3\times10^{18}\ \mathrm{cm^{-3}}$, which supports treating the donors as isolated.

Such changes can also compound: lowering $E_3$ by 0.3 eV and adding the entropy of $5k$ together give $3.8\times10^{15}\ \mathrm{cm^{-3}}$, about 11 times below the reference value. For a real wafer the absolute density is therefore uncertain by an order of magnitude or more, even if the freezing picture holds. The numerical output below lists both growth conditions and a scan of $\Delta\mu_{\rm O}$ from $-1.0$ to $-2.0$ eV that includes them. At 1200 K, $-1.4$ eV corresponds to about 0.4 bar of oxygen and $-1.0$ eV to about $10^3$ bar.

## Computed results

```
Growth, room temperature: 1200, 300 K
Gap, donor depth: 4.80, 0.04 eV
Electron, hole mass: 0.28, 3.0 m_e
Donor total: 1.00e+17 cm^-3
Ga, O site densities: 3.80e+22, 5.70e+22 cm^-3
Oxide formation enthalpy: -10.50 eV
Neutral V_Ga, V_O reference energies: 10.50, 4.70 eV
V_Ga levels above valence edge: 1.7 2.2 2.7 eV
V_O levels (+/0), (2+/+): 3.0 3.6 eV
N_c at growth, room: 2.974e+19, 3.718e+18 cm^-3
O-rich: dmu_O, E3 = -1.40, -0.450 eV
 growth: EF=4.1436 eV, n=5.203e+16, V_Ga=1.582e+16 cm^-3
 frozen room: EF=4.6847 eV, n=4.276e+16, V_Ga=1.582e+16 cm^-3
 full room: EF=4.5298 eV, n=1.075e+14, V_Ga=3.329e+16 cm^-3
 V_O total at growth: 7.879e+08 cm^-3
 Frozen neutral donors: 9.789e+15 cm^-3
O-poor: dmu_O, E3 = -2.00, 0.450 eV
 growth: EF=4.2101 eV, n=9.897e+16, V_Ga=1.810e+13 cm^-3
 frozen room: EF=4.7018 eV, n=8.257e+16, V_Ga=1.810e+13 cm^-3
 full room: EF=4.7018 eV, n=8.261e+16, V_Ga=1.176e+10 cm^-3
 V_O total at growth: 2.608e+11 cm^-3
 Frozen neutral donors: 1.738e+16 cm^-3
O-rich frozen/full electron ratio: 397.9
O-rich n + neutral donors, growth/room: 5.2546e+16, 5.2546e+16 cm^-3
Scan: dmu_O (eV), E3 (eV), n frozen, n full (cm^-3)
 -1.0 -1.05 7.553e+15 4.695e+10
 -1.2 -0.75 1.888e+16 2.247e+12
 -1.4 -0.45 4.276e+16 1.075e+14
 -1.6 -0.15 7.228e+16 5.032e+15
 -1.8 0.15 8.180e+16 7.967e+16
 -2.0 0.45 8.257e+16 8.261e+16
Crossover E3, formula: 0.2150 eV
Crossover E3, solver at 1e15, 1e17 donors: 0.2148, 0.1970 eV
Strong case dmu_O=-0.7, E3: -1.500 eV
 Solver n growth/frozen/full: 2.245e+15, 1.810e+15, 1.418e+08 cm^-3
 Formula n growth/frozen/full: 2.262e+15, 1.824e+15, 1.418e+08 cm^-3
 Donor-bound/free ratio, growth/room: 0.0099, 0.2528
Variant: (2-/3-) level 4.3 eV, neutral reference 8.9 eV
 V_Ga total: 3.622e+16 cm^-3; growth n: 2.546e+16 cm^-3
 Mean V_Ga charge, growth/room: -2.051, -2.761 e
 Room n, charges held/re-solved: 2.073e+16, 9.442e+10 cm^-3
 EF growth/room: 4.0696, 4.3479 eV
O-rich fixed gas: p=4.17e+04 Pa, room dmu_O=-0.285 eV, full n=4.65e+04 cm^-3
O-poor fixed gas: p=3.81e-01 Pa, room dmu_O=-0.435 eV, full n=8.46e+05 cm^-3
Migration barrier, path, cooling: 1.5 eV, 1.0 um, 1.0 K/s
Hop length, attempt rate: 0.3 nm, 1.0e+13 s^-1
Relaxation time growth/room: 1.33e+01, 1.05e+20 s
Freeze-in T: 1079.7 K; remaining relaxation: 0.895
O-rich n, frozen at that T: 3.330e+16 cm^-3
O-rich n, growth gap lower by 0.3 eV: 8.257e+16 cm^-3
O-rich n, formation entropy 5 k: 9.777e+15 cm^-3
Pairing: permittivity 10, distance 0.33 nm, 4 sites
Pair energy 1.309 eV, factor 4.31, O-rich n 2.890e+16 cm^-3
O-rich frozen n at 423 K: 4.811e+16 cm^-3
Mott density estimate: 2.31e+18 cm^-3
```
